\section*{How Fin Thickness Variation Broadens the Ground Subband Energy}

\section*{Question}

I have an exercise about a thin semiconductor fin. The fin is 5 nm thick, its side walls are treated as impenetrable, and the electron effective mass is 0.2 electron masses. The thickness varies with an rms of 0.3 nm. I am asked to show that the ground-subband energy then varies by about 9 meV rms, to first order.

The thickness varies by 6\%, so I took 6\% of the ground-state energy and got about 4.5 meV, half the stated value. Where does the other half come from? I would also like to know whether 0.3 nm refers to one edge or to both, whether first order is good enough here, and what the number means for a real transistor.

\section*{Answer}

The missing factor of two comes from the way the confinement energy depends on thickness: it goes as the inverse square, so a small relative change in thickness produces twice that relative change in energy.

\subsection*{The level and its slope}

Let $x$ run across the fin, with walls at $x=0$ and $x=W$. Take a single parabolic valley with mass $m$, and a fin tall enough that confinement along its height can be ignored. Measure energy from the flat band edge inside the fin. At the bottom of a subband there is no kinetic energy along the fin, so
\begin{equation}
-\frac{\hbar^2}{2m}\frac{d^2\psi}{dx^2}=E\psi,\qquad \psi(0)=\psi(W)=0 .
\end{equation}
The condition at $x=0$ selects $\psi\propto\sin kx$, with $E=\hbar^2k^2/2m$. The condition at $x=W$ requires $kW=\pi,2\pi,\dots$, and the lowest level has $k=\pi/W$:
\begin{equation}
E_1(W)=\frac{\pi^2\hbar^2}{2mW^2}.
\end{equation}
Differentiating $W^{-2}$ gives $-2W^{-3}$, so
\begin{equation}
\frac{dE_1}{dW}=-\frac{\pi^2\hbar^2}{mW^3}=-\frac{2E_1}{W}.
\end{equation}
The minus sign says that a thinner fin has a higher level.

Now consider many fins, each uniform in thickness, with $W=W_0+\delta$ and $\langle\delta\rangle=0$. The thickness rms is $\sigma_W=\sqrt{\langle\delta^2\rangle}$. To first order in $\delta$,
\begin{equation}
E_1(W)-E_1(W_0)\simeq-\frac{2E_1(W_0)}{W_0}\,\delta .
\end{equation}
The average of the right side is zero. Squaring it, averaging and taking the positive root gives
\begin{equation}
\sigma_E=\frac{2E_1(W_0)}{W_0}\,\sigma_W .
\end{equation}
No particular shape of the thickness distribution was needed, only its variance.

\subsection*{The numbers}

With $\hbar^2/2m_e=38.100$ meV\,nm$^2$, where $m_e$ is the electron mass,
\begin{align}
E_1&=\frac{\pi^2\times38.100}{0.2\times5.0^2}\ \text{meV}=75.21\ \text{meV},\\
\sigma_E&=\frac{2\times75.21\times0.3}{5.0}\ \text{meV}=9.02\ \text{meV}.
\end{align}
This is $0.00902$ eV, or 12\% of $E_1$. Your 6\% was the relative spread of the thickness.

At fixed $\sigma_W$ and $m$, the spread scales as $W_0^{-3}$. Halving the mean thickness would therefore multiply the first-order result by eight, although the linear approximation would then be poorer.

\subsection*{Is first order good enough?}

Set $x=\delta/W_0$ from here to the end of this section, and $s=\sigma_W/W_0=0.06$. The exact hard-wall ratio is
\begin{equation}
\frac{E_1(W)}{E_1(W_0)}=(1+x)^{-2}=1-2x+3x^2-4x^3+\cdots .
\end{equation}
To size the correction a distribution must be chosen. A Gaussian has $\langle x^2\rangle=s^2$, $\langle x^4\rangle=3s^4$ and vanishing odd moments. It must be cut off before $W=0$, where the energy diverges; a cut at six standard deviations changes these moments negligibly. The mean relative shift is then $3s^2$ to leading order. Writing $y=-2x+3x^2-4x^3$,
\begin{align}
\langle y^2\rangle&=4\langle x^2\rangle+(9+16)\langle x^4\rangle+\cdots
=4s^2+75s^4+\cdots,\\
\langle y^2\rangle-\langle y\rangle^2&=4s^2+75s^4-9s^4+\cdots
=4s^2\left(1+16.5s^2\right)+\cdots .
\end{align}
The 16 comes from twice the product of $-2x$ and $-4x^3$. The rms is thus multiplied by about $\sqrt{1+16.5s^2}=1.029$. Direct integration over the cut Gaussian gives 1.031, or 9.30 meV, and a mean level 0.83 meV above $E_1(W_0)$. The first-order value is about 3\% below the full rms.

The curvature also makes the response lopsided. A fin thinner by 0.3 nm has its level raised by 9.91 meV, whereas one thicker by 0.3 nm has it lowered by 8.27 meV. If $s$ doubled, the leading correction to the rms would quadruple, to about 12\%; with higher orders the Gaussian average gives about 14\%. The size also depends on the distribution: at $s=0.06$ a uniform distribution gives 1.6\% instead of 3\%.

\subsection*{One edge or two?}

The 0.3 nm is the rms of the thickness. Let the left and right edges be displaced by $a$ and $b$, both measured in the same direction. Then $\delta=b-a$. If each has zero mean and rms $\sigma_{\rm edge}$, and their correlation coefficient is $\rho$,
\begin{equation}
\sigma_W^2=\langle b^2\rangle+\langle a^2\rangle-2\langle ab\rangle
=2\sigma_{\rm edge}^2(1-\rho).
\end{equation}
For uncorrelated edges, $\sigma_{\rm edge}=0.3/\sqrt2=0.212$ nm. For $\rho=1$ the edges move together: the fin is displaced but its thickness, and hence this level, does not change.

\subsection*{What it does to a transistor}

For one subband with a constant two-dimensional density of states, the sheet density is proportional to $kT\ln[1+e^{(\mu-E_1)/kT}]$, where $\mu$ is the Fermi level measured from the same band edge. Well below threshold the exponential is small, and $\ln(1+z)\simeq z$ makes the density proportional to $e^{(\mu-E_1)/kT}$. At 300 K, $kT=25.85$ meV. Lowering the level by one rms, with $\mu$ and the band edge held fixed, multiplies the density by
\begin{equation}
e^{9.02/25.85}=1.418 .
\end{equation}
If the gate moves the fin potential one for one, a gate-voltage shift of 9.02 mV restores the original density. In this ideal limit the threshold rms is therefore 9.02 mV; weaker gate coupling would require a larger voltage shift. This counts confinement only, as for a long gate; the short-gate electrostatic term is discussed below. The second subband lies 225.6 meV higher, many times $kT$, so using one subband is reasonable in this single-valley model.

\subsection*{How far is this from a real silicon fin?}

The mass 0.2 is close to silicon's transverse mass, but silicon has several anisotropic valleys, and this changes which level is lowest. The estimates below use rough material parameters and change one assumption at a time. They are not additive.

\textbf{Valley mass.} Measure the wavevector parallel to the walls from the valley minimum. Where it is zero, the mass for confinement is the reciprocal of the inverse-mass tensor's component normal to the wall. Take transverse and longitudinal masses of 0.19 and 0.92. With (100) walls, the lowest ladder has its long valley axis along the normal and mass 0.920. Since $\sigma_E\propto1/m$, its rms is 1.96 meV. With (110) walls, the lowest ladder comes from valleys whose axes make $45^\circ$ with the normal:
\begin{equation}
\frac1m=\frac12\left(\frac1{0.19}+\frac1{0.92}\right),\qquad m=0.315,
\end{equation}
in electron masses, and the rms is 5.73 meV. The 9 meV result thus describes the stated single-valley model, not silicon's lowest subband for these walls. Nor are these two values threshold spreads. With (100) walls, the next subband of the same ladder and the lowest level of the other valleys lie only about 49 and 63 meV higher, roughly two $kT$. They hold part of the charge and respond more strongly to thickness, so the threshold rms exceeds 1.96 mV even with ideal gate coupling. Summing the Boltzmann populations of all valleys and subbands, each weighted by its in-plane density-of-states mass, gives about 4.5 mV for (100) walls, where the lowest level holds about 65\% of the charge, and about 6.4 mV for (110) walls, both with hard walls.

\textbf{Finite barrier.} An oxide lets the wavefunction leak out. Put the origin at the fin centre, with $\psi\propto\cos kx$ inside and decay constant $\kappa$ outside. Continuity of $\psi$ and of $\psi'$ divided by the local mass gives
\begin{equation}
k\tan\frac{kW}{2}=\frac{m}{m_b}\kappa,\qquad
\kappa=\frac{\sqrt{2m_b(V-E)}}{\hbar}.
\end{equation}
As $V\to\infty$, the right side diverges and $kW\to\pi$, the hard-wall result. For $V=3.1$ eV and $m_b=0.5$ electron masses, keeping $m=0.2$, the level is 56.3 meV and the first-order rms is 5.85 meV (a slope taken over $\pm0.1$ nm gives 5.86). Leakage, together with the heavier mass in the oxide, makes the well effectively wider, which lowers both the level and its sensitivity.

\textbf{Nonparabolic band.} Replace the parabolic energy by $E(1+\alpha E)=E_1$. Differentiation gives $dE=dE_1/(1+2\alpha E)$. For $\alpha=0.5$ eV$^{-1}$, $E=72.6$ meV and the rms becomes $9.02/1.0726=8.41$ meV.

\textbf{Charge when the transistor is on.} Take equal gates on both sides, sheet density $n$ and permittivity $\varepsilon$. Let $u$ be the distance from the midplane divided by $W$, so the normalized density in $u$ is $2\cos^2\pi u$. By symmetry the field vanishes at the midplane. Gauss's law gives a force toward the wall of
\begin{equation}
\frac{e^2n}{\varepsilon}\int_0^u2\cos^2\pi t\,dt
=\frac{e^2n}{\varepsilon}\left[u+\frac{\sin2\pi u}{2\pi}\right].
\end{equation}
Integrating this force from $u$ to the wall at $u=1/2$ gives the electron's potential energy above the band edge at the wall:
\begin{equation}
v(u)=\frac{e^2nW}{\varepsilon}\left[\frac18-\frac{u^2}{2}
+\frac{1+\cos2\pi u}{4\pi^2}\right].
\end{equation}
The density gives $\langle u^2\rangle=1/12-1/(2\pi^2)$ and $\langle\cos2\pi u\rangle=1/2$. The level shift to first order in the charge is therefore
\begin{equation}
\langle v\rangle=\left(\frac1{12}+\frac5{8\pi^2}\right)\frac{e^2nW}{\varepsilon}.
\end{equation}
For $n=5.0\times10^{12}$ cm$^{-2}$ and relative permittivity 11.7 this is 56.7 meV. At fixed $n$ it grows with $W$, so it opposes the confinement slope:
\begin{equation}
\left|-30.08+\frac{56.7}{5.0}\right|\times0.3\ \text{meV}=5.62\ \text{meV}.
\end{equation}
This is the rms measured from the band edge at the wall. Another reference point would give another value; measured from the midplane, the charge term even has the opposite sign. The first-order rms from the midplane is about 9.7 meV. The calculation also ignores the change that the charge makes in the wavefunction; solving for charge and wavefunction self-consistently moves 5.62 to about 5.8 meV, so treat it as an estimate. The 9 meV result belongs to low density, well below threshold.

\textbf{Variation along the gate.} If thickness varies slowly along a gate of length $L$, the local level varies too. Take the thickness to be uniform over the fin's height; variation there would average the level further. Suppose the thickness correlation falls as $e^{-|z-z'|/\Lambda}$. The variance of the gate-averaged thickness, divided by $\sigma_W^2$, is
\begin{align}
\frac1{L^2}\int_0^L\!\!\int_0^L e^{-|z-z'|/\Lambda}\,dz\,dz'
&=\frac2{L^2}\int_0^L(L-t)e^{-t/\Lambda}\,dt\\
&=\frac{2\Lambda^2}{L^2}\left[\frac L\Lambda-1+e^{-L/\Lambda}\right].
\end{align}
The first step collects all pairs with separation $t$; the second integrates by parts. For $\Lambda\gg L$ the factor tends to 1, which recovers uniform fins. For $\Lambda\ll L$ it tends to $2\Lambda/L$, and averaging suppresses the spread. With $L=\Lambda=20$ nm it is 0.736, so the rms of the gate-averaged level is $9.02\sqrt{0.736}=7.74$ meV. This is an average of the level, not a calculation of the current, which can depend more strongly on the highest part of the barrier.

\textbf{Short-gate electrostatics.} Thickness also shifts the threshold by a route that has nothing to do with confinement. In a thicker fin the source and drain fields reach further under the gate and lower the barrier, which moves the threshold the same way as the lower subband does. A two-dimensional Laplace estimate for an undoped 5 nm fin with 1 nm of SiO$_2$ and abrupt junctions gives an extra 3 to 8 mV rms at a 20 nm gate, depending on drain voltage and barrier height, and under 1 mV at 40 nm. For a short gate this term is comparable to the confinement term.

For your exercise, the answer to report is $\sigma_E\simeq9$ meV. The numerical output gives the main values used above.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Mean fin thickness: 5.0 nm
Effective mass: 0.2 electron masses
Thickness rms: 0.3 nm
hbar^2/(2 m_e): 38.100 meV nm^2
Ground level E1, formula: 75.21 meV
Ground level E1, grid: 75.21 meV
Slope dE1/dW, formula: -30.08 meV/nm
Slope dE1/dW, grid: -30.09 meV/nm
Relative thickness rms: 6.0 %
Relative energy rms, first order: 12.0 %
FIRST-ORDER ENERGY RMS: 9.02 meV
First-order energy rms, converted: 0.00902 eV
Level rise, fin thinner by one rms: 9.91 meV
Level fall, fin thicker by one rms: 8.27 meV
Full nonlinear rms, cut Gaussian: 9.30 meV
Full rms / first-order rms: 1.0309
Mean level rise, cut Gaussian: 0.83 meV
Each edge rms, uncorrelated edges: 0.212 nm
Temperature: 300 K
Thermal energy kT: 25.85 meV
Density factor for one energy rms: 1.418
Threshold rms, ideal gate coupling: 9.02 mV
Second minus first subband: 225.6 meV
Neglected effects, one at a time, rough parameters:
Silicon transverse mass: 0.19 electron masses
Silicon longitudinal mass: 0.92 electron masses
Lowest-ladder mass, (100) walls: 0.920 electron masses
Energy rms, (100) walls: 1.96 meV
Lowest-ladder mass, (110) walls: 0.315 electron masses
Energy rms, (110) walls: 5.73 meV
Oxide barrier height: 3.1 eV
Oxide barrier mass: 0.5 electron masses
Ground level, finite barrier: 56.3 meV
Energy rms, finite barrier: 5.86 meV
Nonparabolicity alpha: 0.5 1/eV
Ground level, nonparabolic: 72.6 meV
Energy rms, nonparabolic: 8.41 meV
On-state sheet density: 5.0e+12 cm^-2
Relative permittivity: 11.7
Charge shift from wall band edge: 56.7 meV
Energy rms from wall edge, on state: 5.62 meV
Gate length: 20 nm
Thickness correlation length: 20 nm
Variance factor, gate average: 0.736
Energy rms, gate average: 7.74 meV
\end{verbatim}
